# Apparent oxide thickness of a half-covered surface from substrate attenuation: a numerical check

```python
"""
Result under test: a surface half bare and half covered by oxide of height h,
seen at normal emission with attenuation length lam, reads as a uniform film of
    d_app = -lam * ln((1 + exp(-h/lam)) / 2),
which is less than the area-mean thickness h/2.
Symbols: h = oxide height, lam = attenuation length in oxide (all lengths in nm),
transmission = substrate signal divided by clean-substrate signal.
The independent road integrates the electron flux balance dJ/dz = source - J/lam
and traces straight rays through a striped oxide.
"""
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

h = 4.0
lam = 3.0
lam_substrate = 2.5


def flux_after(thickness, incoming, source, length):
    """Integrate the flux balance upward through one layer."""
    if thickness == 0:
        return incoming
    sol = solve_ivp(lambda z, flux: source - flux / length, (0, thickness),
                    [incoming], method="DOP853", rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


clean_flux = flux_after(100.0, 0.0, 1.0, lam_substrate)
thick_oxide_flux = flux_after(120.0, 0.0, 1.0, lam)


def integrated_transmission(fractions, heights, length=lam):
    signals = [flux_after(d, clean_flux, 0.0, length) for d in heights]
    return np.dot(fractions, signals) / clean_flux


def reading(transmission, length=lam):
    """Thickness inferred when the film is taken to be uniform."""
    return -length * np.log(transmission)


def patch_transmission(fractions, heights, length=lam):
    return np.dot(fractions, np.exp(-np.asarray(heights) / length))


half = np.array([0.5, 0.5])
heights = np.array([0.0, h])
mean_thickness = np.dot(half, heights)
T = patch_transmission(half, heights)
d_app = reading(T)

# Main result: integrate the fluxes, then search for the equivalent uniform film.
T_integrated = integrated_transmission(half, heights)
d_search = brentq(lambda d: integrated_transmission([1.0], [d]) - T_integrated,
                  0.01, 6.0, xtol=1e-11)
assert abs(T_integrated - T) < 1e-8
assert abs(d_search - d_app) < 1e-7
assert round(d_search, 1) == 1.4 and mean_thickness == 2.0
d_cosh = h / 2 - lam * np.log(np.cosh(h / (2 * lam)))
assert abs(d_search - d_cosh) < 1e-7

# Non-uniform films read low, whatever the thickness map.
rng = np.random.default_rng(4)
for trial in range(20):
    area = rng.dirichlet(np.ones(4))
    film = rng.uniform(0.0, 8.0, 4)
    assert reading(integrated_transmission(area, film)) < np.dot(area, film)

# Small-spread expansion, on a skewed map so that the third moment matters.
area, film = np.array([0.8, 0.2]), np.array([1.0, 1.3])
centre = np.dot(area, film)
variance = np.dot(area, (film - centre) ** 2)
third = np.dot(area, (film - centre) ** 3)
remainder = (reading(integrated_transmission(area, film))
             - centre + variance / (2 * lam))
assert abs(remainder / (third / (6 * lam**2)) - 1) < 0.02
spread_estimate = mean_thickness - np.dot(half, (heights - 2.0) ** 2) / (2 * lam)

# Tall patches: the half-bare reading saturates.
saturation = lam * np.log(2)
tall = reading(integrated_transmission(half, [0.0, 60.0]))
assert abs(tall - saturation) < 1e-6

# The oxide-to-substrate ratio method has the same bias.
oxide_signal = 0.5 * flux_after(h, 0.0, 1.0, lam) / thick_oxide_flux
ratio_reading = lam * np.log(1 + oxide_signal / T_integrated)
assert abs(ratio_reading - d_app) < 1e-7

# Other coverages and heights that give the same signal.
family = []
for coverage in (1.0, 0.75, 0.5, 0.4):
    height = -lam * np.log(1 - (1 - T) / coverage)
    same = integrated_transmission([1 - coverage, coverage], [0.0, height])
    assert abs(same - T_integrated) < 1e-8
    family.append((coverage, height, coverage * height))
assert all(a[2] < b[2] for a, b in zip(family, family[1:]))


def striped_transmission(theta, width, azimuth_factor=1.0):
    """Equal bare and oxide stripes, including rays that cross a side wall."""
    tau = h / (lam * np.cos(theta))
    edge = h * np.tan(theta) * azimuth_factor / width
    return ((1 - edge) * (1 + np.exp(-tau)) / 2
            + edge * (1 - np.exp(-tau)) / tau)


def traced_transmission(theta, azimuth, width):
    """Sample straight rays and count the part of each path inside oxide."""
    start = (np.arange(2000) + 0.5) * 2 * width / 2000
    level = (np.arange(100) + 0.5) * h / 100
    shift = level * np.tan(theta) * np.cos(azimuth)
    position = (start[:, None] + shift[None, :]) % (2 * width)
    inside = (position > width).mean(axis=1)
    return np.exp(-inside * h / (lam * np.cos(theta))).mean()


# Tilted emission: ray tracing on narrow stripes, where edges matter.
tilt = np.radians(60)
narrow, wide = 20.0, 1000.0
traced = traced_transmission(tilt, 0.0, narrow)
assert abs(traced - striped_transmission(tilt, narrow)) < 5e-4
assert abs(traced - (1 + np.exp(-h / (lam * np.cos(tilt)))) / 2) > 0.02
lam_tilt = lam * np.cos(tilt)
tilt_reading = reading(integrated_transmission(half, heights, lam_tilt), lam_tilt)
tilt_edges = reading(striped_transmission(tilt, wide), lam_tilt)
uniform_tilt = reading(integrated_transmission([1.0], [d_app], lam_tilt), lam_tilt)
assert abs(uniform_tilt - d_app) < 1e-7
angles = np.radians([0, 20, 40, 60])
angle_readings = [reading(integrated_transmission(half, heights, lam * np.cos(a)),
                          lam * np.cos(a)) for a in angles]
assert np.all(np.diff(angle_readings) < 0)

# Finite acceptance cone; signal per solid angle carries a cosine weight.
cone = np.radians(10)
cone_T = quad(lambda a: 2 * np.sin(a) * np.cos(a) / np.sin(cone)**2
              * striped_transmission(a, narrow, 2 / np.pi), 0, cone)[0]
nodes, weights = np.polynomial.legendre.leggauss(5)
cone_angles = np.arcsin(np.sin(cone) * np.sqrt((nodes + 1) / 2))
azimuths = (np.arange(12) + 0.5) * np.pi / 24
traced_cone = sum(w / 2 * np.mean([traced_transmission(a, p, narrow)
                                   for p in azimuths])
                  for a, w in zip(cone_angles, weights))
assert abs(traced_cone - cone_T) < 3e-4

# Sizes of other neglected effects.
regrown = 0.5
regrown_T = integrated_transmission(half, [regrown, h])
carbon = 0.5
carbon_T = integrated_transmission(half, heights + carbon)
reference_error = 0.10
reference_reading = reading(T / (1 + reference_error))
short_lam, long_lam = 0.9 * lam, 1.1 * lam
short_reading = reading(integrated_transmission(half, heights, short_lam))
long_reading = reading(integrated_transmission(half, heights, long_lam))

print(f"Oxide height on covered half: {h:.1f} nm")
print(f"Attenuation length in oxide: {lam:.1f} nm")
print(f"Height / attenuation length: {h / lam:.4f}")
print(f"Transmission of bare half: {np.exp(-heights[0] / lam):.4f}")
print(f"Transmission of covered half: {np.exp(-h / lam):.4f}")
print(f"Area-mean transmission: {T:.4f}")
print(f"Transmission of uniform 2 nm film: {np.exp(-mean_thickness / lam):.4f}")
print(f"Minus log of mean transmission: {-np.log(T):.4f}")
print(f"Apparent thickness, formula: {d_app:.4f} nm")
print(f"Apparent thickness, flux integration and search: {d_search:.4f} nm")
print(f"Apparent thickness, rounded: {d_app:.1f} nm")
print(f"Area-mean thickness: {mean_thickness:.4f} nm")
print(f"Mean minus apparent thickness: {mean_thickness - d_app:.4f} nm")
print(f"Apparent / mean thickness: {d_app / mean_thickness:.4f}")
print(f"Estimate from mean and variance only: {spread_estimate:.4f} nm")
print(f"Half-bare reading for very tall oxide: {saturation:.4f} nm")
print(f"Reading by oxide-to-substrate ratio: {ratio_reading:.4f} nm")
print(f"Lowest coverage allowed by signal: {1 - T:.4f}")
for coverage, height, average in family:
    print(f"Same signal: coverage {coverage:.2f}, height {height:.3f} nm, "
          f"mean {average:.3f} nm")
for angle, value in zip(angles, angle_readings):
    print(f"Wide-patch reading at {np.degrees(angle):.0f} deg: {value:.3f} nm")
print(f"Uniform-film reading at 60 deg: {uniform_tilt:.3f} nm")
print(f"60 deg reading with {wide:.0f} nm stripes and edges: {tilt_edges:.3f} nm")
print("Neglected effects, normal-emission readings:")
print(f"  {regrown:.1f} nm oxide on bare half: {reading(regrown_T):.3f} nm "
      f"(true mean {(regrown + h) / 2:.3f} nm)")
print(f"  {carbon:.1f} nm carbon on sample only, same attenuation length: "
      f"{reading(carbon_T):.3f} nm")
print(f"  clean reference {100 * reference_error:.0f} % too high: "
      f"{reference_reading:.3f} nm")
print(f"  true length {short_lam:.1f} nm, {lam:.1f} nm assumed: "
      f"{short_reading:.3f} nm")
print(f"  true length {long_lam:.1f} nm, {lam:.1f} nm assumed: "
      f"{long_reading:.3f} nm")
print(f"  {np.degrees(cone):.0f} deg half-angle cone, {narrow:.0f} nm stripes: "
      f"{reading(cone_T):.3f} nm")
print("PASS")
```

It prints:

```
Oxide height on covered half: 4.0 nm
Attenuation length in oxide: 3.0 nm
Height / attenuation length: 1.3333
Transmission of bare half: 1.0000
Transmission of covered half: 0.2636
Area-mean transmission: 0.6318
Transmission of uniform 2 nm film: 0.5134
Minus log of mean transmission: 0.4592
Apparent thickness, formula: 1.3776 nm
Apparent thickness, flux integration and search: 1.3776 nm
Apparent thickness, rounded: 1.4 nm
Area-mean thickness: 2.0000 nm
Mean minus apparent thickness: 0.6224 nm
Apparent / mean thickness: 0.6888
Estimate from mean and variance only: 1.3333 nm
Half-bare reading for very tall oxide: 2.0794 nm
Reading by oxide-to-substrate ratio: 1.3776 nm
Lowest coverage allowed by signal: 0.3682
Same signal: coverage 1.00, height 1.378 nm, mean 1.378 nm
Same signal: coverage 0.75, height 2.026 nm, mean 1.519 nm
Same signal: coverage 0.50, height 4.000 nm, mean 2.000 nm
Same signal: coverage 0.40, height 7.596 nm, mean 3.038 nm
Wide-patch reading at 0 deg: 1.378 nm
Wide-patch reading at 20 deg: 1.343 nm
Wide-patch reading at 40 deg: 1.221 nm
Wide-patch reading at 60 deg: 0.939 nm
Uniform-film reading at 60 deg: 1.378 nm
60 deg reading with 1000 nm stripes and edges: 0.943 nm
Neglected effects, normal-emission readings:
  0.5 nm oxide on bare half: 1.766 nm (true mean 2.250 nm)
  0.5 nm carbon on sample only, same attenuation length: 1.878 nm
  clean reference 10 % too high: 1.663 nm
  true length 2.7 nm, 3.0 nm assumed: 1.465 nm
  true length 3.3 nm, 3.0 nm assumed: 1.298 nm
  10 deg half-angle cone, 20 nm stripes: 1.390 nm
PASS
```
